**Schrödinger–Poisson iteration: density predictor against linear mixing**

The program solves Aφ = C(N_D − n[φ]) for a doped well between two gates, where A is −d²/dz² on a grid, C is e/permittivity, N_D the donor density and n the electron density. With χ = dn/dφ and D its local approximation, linear mixing with weight α multiplies an error mode by 1 − α(1+λ), where λ are the eigenvalues of A⁻¹Cχ. The predictor multiplies it by η, an eigenvalue of (A+CD)⁻¹C(D−χ), and 0 ≤ χ ≤ 2D forces −1 < η < 1. The program asserts that χ agrees with finite differences of the density, that the bound holds in two wells, and that actual steps of both iterations reproduce the predicted multipliers. It also asserts that mixing is stable just below its limiting weight and unstable just above it, and that the inner Newton iteration descends monotonically after its first step. For a 30 nm well with 5×10¹⁸ cm⁻³ donors the output gives λmax = 30.5 and a largest η of 0.037. From the same start, an error below 10⁻⁸ V takes 4 Schrödinger solutions with the predictor and 199 with mixing at its best fixed weight. The last lines size effects left out of the model, such as exchange and nonparabolicity. For level broadening they give only a lower estimate, because the time obtained from a mobility is the transport time, which is longer than the single-particle lifetime that sets the broadening.

## Numerical verification

```python
"""Schrodinger-Poisson iteration: potential-based density predictor against linear mixing.

Result under test.  For electrons in a doped well between two gates (phi = 0 there, Fermi level 0)
    A phi = C (N_D - n[phi]),   A = -d2/dz2,   C = e/permittivity,
let chi = dn/dphi and D(z) = sum_k g_k |psi_k|^2, with g_k = -dN_k/dE_k and N_k the subband filling.
  * linear mixing with weight alpha multiplies an error mode by 1 - alpha (1 + lam),
    lam = eigenvalues of A^-1 C chi, so that it needs alpha < 2/(1 + lam_max);
  * the predictor multiplies an error mode by eta = eigenvalues of (A + C D)^-1 C (D - chi),
    and 0 <= chi <= 2 D forces -1 < eta < 1 at any doping and temperature.
Units: nm, eV, V; densities in nm^-3 or nm^-2 inside, cm^-3 or cm^-2 when printed.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical values for GaAs between Al0.3Ga0.7As barriers with metal gates
MASS, EPS_R = 0.067, 12.9
OFFSET, GATE_BARRIER = 0.25, 0.90           # eV
LEFT, WIDTH, RIGHT = 25.0, 30.0, 35.0       # nm
LENGTH = LEFT + WIDTH + RIGHT
HEAVY = 5e18                                # donors, cm^-3
TOLERANCE = 1e-8                            # V, largest error allowed in phi
STATES = 30

KINETIC = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18    # hbar^2/2m, eV nm^2
COULOMB = sc.e / (sc.epsilon_0 * EPS_R) * 1e9               # e/permittivity, V nm


class Well:
    def __init__(self, doping, spacing=0.5, temperature=300.0):
        self.h = spacing
        self.z = np.arange(1, round(LENGTH / spacing)) * spacing
        edge = np.isclose(self.z, LEFT) | np.isclose(self.z, LEFT + WIDTH)
        inside = ((self.z > LEFT) & (self.z < LEFT + WIDTH)).astype(float)
        inside[edge] = 0.5
        self.inside = inside
        self.band = GATE_BARRIER - OFFSET * inside
        self.donors = doping * 1e-21 * inside
        self.kT = sc.k * temperature / sc.e
        self.n2d = self.kT / (2 * np.pi * KINETIC)          # m kT/(pi hbar^2), nm^-2
        size = len(self.z)
        self.banded = np.full((3, size), -1.0 / spacing**2)
        self.banded[1] = 2.0 / spacing**2
        self.A = (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)) / spacing**2
        self.newton_steps = 0

    def schrodinger(self, phi, every=False):
        t = KINETIC / self.h**2
        diagonal = 2 * t + self.band - phi
        off = np.full(len(phi) - 1, -t)
        if every:
            return eigh_tridiagonal(diagonal, off)
        return eigh_tridiagonal(diagonal, off, select='i', select_range=(0, STATES - 1))

    def filling(self, energy):
        return self.n2d * np.logaddexp(0, -energy / self.kT)

    def density(self, phi):
        energy, vec = self.schrodinger(phi)
        return vec**2 @ self.filling(energy) / self.h

    def poisson(self, charge):
        return solve_banded((1, 1), self.banded, COULOMB * charge)

    def nonlinear_poisson(self, start, levels, weights, phi_ref, history=None):
        """Newton solution of Poisson's equation with locally shifted levels."""
        phi = start.copy()
        for _ in range(100):
            x = ((phi - phi_ref)[:, None] - levels) / self.kT
            n = self.n2d * np.sum(weights * np.logaddexp(0, x), axis=1)
            slope = self.n2d / self.kT * np.sum(weights * expit(x), axis=1)
            jacobian = self.banded.copy()
            jacobian[1] += COULOMB * slope
            residual = self.A @ phi + COULOMB * (n - self.donors)
            step = solve_banded((1, 1), jacobian, residual)
            phi = phi - step
            self.newton_steps += 1
            if history is not None:
                history.append(phi.copy())
            if np.max(np.abs(step)) < 1e-11:
                return phi
        raise RuntimeError("inner Newton iteration did not converge")

    def thomas_fermi(self):
        """Start: local plane waves along z in place of the bound envelopes."""
        k_max, points = np.sqrt(1.5 / KINETIC), 150
        k = (np.arange(points) + 0.5) * k_max / points
        levels = self.band[:, None] + KINETIC * k**2
        zero = np.zeros(len(self.z))
        return self.nonlinear_poisson(zero, levels, k_max / points / np.pi, zero)

    def predictor_step(self, phi, history=None):
        energy, vec = self.schrodinger(phi)
        return self.nonlinear_poisson(phi, energy, vec**2 / self.h, phi, history)

    def mixing_step(self, phi, alpha):
        return phi + alpha * (self.poisson(self.donors - self.density(phi)) - phi)

    def response(self, phi):
        """chi = dn/dphi from perturbation theory, D, and the sum of g_k."""
        energy, vec = self.schrodinger(phi, every=True)
        fill = self.filling(energy)
        g = self.n2d / self.kT * expit(-energy / self.kT)
        occupied = max(1, int(np.sum(energy < 35 * self.kT)))
        chi = np.zeros((len(phi), len(phi)))
        for k in range(occupied):
            gap = energy - energy[k]
            gap[k] = 1.0
            c = (fill[k] - fill) / gap
            c[k] = g[k]
            c[occupied:] *= 2          # the pair (l, k) with l empty is counted here too
            chi += np.outer(vec[:, k], vec[:, k]) * ((vec * c) @ vec.T)
        chi = (chi + chi.T) / (2 * self.h)
        return chi, vec**2 @ g / self.h, g.sum()

    def full_newton(self, phi):
        """Reference solution with the exact Jacobian A + C chi."""
        for count in range(1, 41):
            chi = self.response(phi)[0]
            residual = self.A @ phi + COULOMB * (self.density(phi) - self.donors)
            step = np.linalg.solve(self.A + COULOMB * chi, residual)
            phi = phi - step
            if np.max(np.abs(step)) < 1e-10:
                return phi, count
        raise RuntimeError("full Newton iteration did not converge")

    def spectra(self, phi):
        chi, D, total = self.response(phi)
        lam, lam_vec = eigh(COULOMB * chi, self.A)
        eta, eta_vec = eigh(COULOMB * (np.diag(D) - chi), self.A + COULOMB * np.diag(D))
        return chi, D, total, lam, lam_vec, eta, eta_vec


def run(step, phi, target, limit):
    errors = [np.max(np.abs(phi - target))]
    while errors[-1] > TOLERANCE and len(errors) <= limit:
        phi = step(phi)
        errors.append(np.max(np.abs(phi - target)))
    return np.array(errors)


def count_text(errors):
    solves = len(errors) - 1
    return str(solves) if errors[-1] <= TOLERANCE else f"not converged after {solves}"


well = Well(HEAVY)
flat = np.zeros(len(well.z))

# --- Building blocks against independent results
def even_state(energy):
    k, kappa = np.sqrt(energy / KINETIC), np.sqrt((OFFSET - energy) / KINETIC)
    return k * np.sin(k * WIDTH / 2) - kappa * np.cos(k * WIDTH / 2)

first_limit = KINETIC * (np.pi / WIDTH)**2
analytic = brentq(even_state, 1e-9, first_limit) + GATE_BARRIER - OFFSET
assert abs(well.schrodinger(flat)[0][0] - analytic) < 5e-5     # second-order grid error

for level in (-0.1, 0.05):
    integral = quad(lambda k: k / np.pi * expit(-(level + KINETIC * k * k) / well.kT),
                    0, 2.0, epsabs=1e-13, limit=200)[0]
    assert abs(integral / well.filling(level) - 1) < 1e-6

center = LEFT + WIDTH / 2
green = quad(lambda s: min(s, center) * (LENGTH - max(s, center)) / LENGTH,
             LEFT, LEFT + WIDTH, points=[center])[0]
i_center = int(np.argmin(np.abs(well.z - center)))
depleted = COULOMB * HEAVY * 1e-21 * green
assert abs(well.poisson(well.donors)[i_center] / depleted - 1) < 1e-3

# --- Reference solution and linear response
start = well.thomas_fermi()
phi_star, full_count = well.full_newton(start)
energy, vec = well.schrodinger(phi_star)
fill = well.filling(energy)
assert fill[-1] < 1e-9 * fill.sum()                            # enough states kept
chi, D, total_g, lam, lam_vec, eta, eta_vec = well.spectra(phi_star)

trial = np.sin(2.3 * np.pi * well.z / LENGTH) + 0.4 * np.cos(7 * well.z / LENGTH)
eps = 2e-5
for direction, predicted in ((trial, chi @ trial), (np.ones(len(flat)), D)):
    change = (well.density(phi_star + eps * direction)
              - well.density(phi_star - eps * direction)) / (2 * eps)
    assert np.max(np.abs(change - predicted)) < 1e-5 * np.max(np.abs(predicted))

# --- The bound 0 <= chi <= 2D, also in a colder and more heavily doped well
cold = Well(5e19, temperature=77.0)
cold_chi, cold_D, _, cold_lam, _, cold_eta, _ = cold.spectra(cold.thomas_fermi())
for matrix, diagonal, rates in ((chi, D, eta), (cold_chi, cold_D, cold_eta)):
    small = 1e-9 * diagonal.max()
    assert np.linalg.eigvalsh(matrix)[0] > -small
    assert np.linalg.eigvalsh(2 * np.diag(diagonal) - matrix)[0] > -small
    assert -1 < rates[0] and rates[-1] < 1

# --- Predicted multiplier of the predictor against an actual step
worst = int(np.argmax(np.abs(eta)))
mode = eta_vec[:, worst] / np.max(np.abs(eta_vec[:, worst]))
eps = 1e-4
moved = (well.predictor_step(phi_star + eps * mode)
         - well.predictor_step(phi_star - eps * mode)) / (2 * eps)
assert np.max(np.abs(moved - eta[worst] * mode)) < 1e-3

# --- Stability limit of linear mixing, tried on both sides
lam_max = lam[-1]
alpha_limit, alpha_best = 2 / (1 + lam_max), 2 / (2 + lam_max)
top = lam_vec[:, -1] / np.max(np.abs(lam_vec[:, -1]))
growth = {}
for factor in (0.95, 1.05):
    phi = phi_star + 1e-6 * top
    for _ in range(40):
        phi = well.mixing_step(phi, factor * alpha_limit)
    growth[factor] = np.max(np.abs(phi - phi_star)) / 1e-6
    expected = abs(1 - factor * alpha_limit * (1 + lam_max))**40
    assert abs(growth[factor] / expected - 1) < 0.03           # weak nonlinearity remains
assert growth[0.95] < 1 < growth[1.05]

# --- Capacitance estimate of the largest eigenvalue
lam_estimate = COULOMB * total_g / (1 / LEFT + 1 / RIGHT)
assert 0.6 < lam_estimate / lam_max < 1.02

# --- Inner Newton iteration falls monotonically after its first step, even from an empty well
history = []
well.predictor_step(flat, history)
assert np.max(np.diff(np.array(history), axis=0)[0:]) < 1e-9

# --- Convergence runs
well.newton_steps = 0
err_pred = run(well.predictor_step, start, phi_star, 100)
inner = well.newton_steps
err_best = run(lambda p: well.mixing_step(p, alpha_best), start, phi_star, 1500)
err_half = run(lambda p: well.mixing_step(p, alpha_best / 2), start, phi_star, 1500)
err_tenth = run(lambda p: well.mixing_step(p, 0.1), start, phi_star, 100)
err_pred_empty = run(well.predictor_step, flat, phi_star, 100)
err_best_empty = run(lambda p: well.mixing_step(p, alpha_best), flat, phi_star, 600)
assert err_pred[-1] <= TOLERANCE and err_best[-1] <= TOLERANCE
assert len(err_best) > 5 * len(err_pred)
rate_best = lam_max / (2 + lam_max)
rate_seen = (err_best[-1] / err_best[-41])**(1 / 40)
assert abs(rate_seen - rate_best) < 5e-3
if 0.1 > alpha_limit:
    assert err_tenth[-1] > 1e-3

# --- Grid error
fine = Well(HEAVY, spacing=0.25)
phi_fine = fine.full_newton(fine.thomas_fermi())[0]
fine_energy = fine.schrodinger(phi_fine)[0]
fine_spec = fine.spectra(phi_fine)
grid_shift = np.max(np.abs(fine_energy[:5] - energy[:5]))
assert grid_shift < 3e-3 and abs(fine_spec[3][-1] / lam_max - 1) < 0.02

# --- Output
print(f"kT {well.kT*1e3:.2f} meV; e/permittivity {COULOMB:.4f} V nm")
print(f"mass {MASS} m0, permittivity {EPS_R}, offset {OFFSET} eV, gate barrier {GATE_BARRIER} eV")
print(f"barrier/well/barrier {LEFT:.0f}/{WIDTH:.0f}/{RIGHT:.0f} nm, grid {well.h} nm")
print(f"donors {HEAVY:.1e} cm^-3, sheet {HEAVY*WIDTH*1e-7:.3e} cm^-2")
print(f"electron sheet density {fill.sum()*1e14:.3e} cm^-2")
band_edge = well.band - phi_star
print(f"lowest band edge below Fermi level {-band_edge.min()*1e3:.1f} meV")
for k in range(6):
    print(f"level {k+1}: {energy[k]*1e3:.1f} meV, filling {fill[k]*1e14:.2e} cm^-2")
print(f"grid halved: levels 1-5 move by up to {grid_shift*1e3:.2f} meV")
print(f"lam_max {lam_max:.2f} (fine grid {fine_spec[3][-1]:.2f}), lam_min {lam[0]:.1e}")
print(f"capacitance estimate of lam_max {lam_estimate:.2f}")
print(f"mixing: limit alpha {alpha_limit:.4f}, best alpha {alpha_best:.4f}")
print(f"mixing rate at best alpha: theory {rate_best:.4f}, seen {rate_seen:.4f}")
print(f"error factor in 40 steps at 0.95, 1.05 of limit: {growth[0.95]:.4f}, {growth[1.05]:.1f}")
print(f"predictor eta from {eta[0]:.4f} to {eta[-1]:.4f}")
print(f"77 K, 5e19 cm^-3 (Thomas-Fermi phi): lam_max {cold_lam[-1]:.1f}, "
      f"eta {cold_eta[0]:.4f} to {cold_eta[-1]:.4f}")
print(f"Thomas-Fermi start, largest error {err_pred[0]*1e3:.2f} meV/e")
print("predictor errors (V), steps 1 on:")
for first in range(1, min(len(err_pred), 21), 5):
    print("  " + " ".join(f"{e:.1e}" for e in err_pred[first:first + 5]))
print("mixing errors (V) at best alpha:")
for i in (1, 10, 50, 100):
    if i < len(err_best):
        print(f"  step {i}: {err_best[i]:.1e}")
print(f"Schrodinger solves to {TOLERANCE:.0e} V:")
print(f"  predictor {count_text(err_pred)} (inner Newton steps {inner})")
print(f"  mixing, best alpha: {count_text(err_best)}")
print(f"  mixing, half of best alpha: {count_text(err_half)}")
print(f"  mixing, alpha 0.1: {count_text(err_tenth)}, last error {err_tenth[-1]:.2f} V")
print(f"  full Newton with exact chi: {full_count} steps (step below 1e-10 V)")
print(f"  empty-well start, predictor: {count_text(err_pred_empty)}")
print(f"  empty-well start, mixing at best alpha: {count_text(err_best_empty)}")
print("lower doping, each with its own best alpha:")
for doping in (1e18, 2e18):
    other = Well(doping)
    guess = other.thomas_fermi()
    solution = other.full_newton(guess)[0]
    spec = other.spectra(solution)
    best = 2 / (2 + spec[3][-1])
    mixed = run(lambda p: other.mixing_step(p, best), guess, solution, 1000)
    predicted = run(other.predictor_step, guess, solution, 100)
    sheet = other.density(solution).sum() * other.h * 1e14
    print(f"  {doping:.0e} cm^-3: sheet {sheet:.2e} cm^-2, lam_max {spec[3][-1]:.2f}, "
          f"mixing {count_text(mixed)}, predictor {count_text(predicted)}")

# --- Size of neglected effects, with rough material values
density = well.density(phi_star)
peak = density.max()
exchange = COULOMB / (4 * np.pi) * (3 * peak / np.pi)**(1 / 3)
gap = 1.42                                                    # eV
fermi = -band_edge.min()
nonparabolic = (1 - MASS)**2 / gap * fermi**2
l_mass, l_height = 0.56, 0.29                                 # density-of-states mass, eV
l_states = 2 * (l_mass * sc.m_e * sc.k * 300 / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
l_share = l_states * np.exp((fermi - l_height) / well.kT) / peak
mobility = 1500.0                                             # cm^2/Vs
broadening = sc.hbar / (MASS * sc.m_e * mobility * 1e-4)      # hbar/(transport time) in eV, a lower estimate
outside = np.sum(density * (1 - well.inside)) / density.sum()
left = well.z < LEFT
wkb = -2 * np.sum(np.sqrt(np.maximum(band_edge[left], 0) / KINETIC)) * well.h
field = max(abs(phi_star[0]), abs(phi_star[-1])) / well.h * 10
bohr = sc.physical_constants['Bohr radius'][0] * 1e9 * EPS_R / MASS
print(f"peak density {peak*1e21:.2e} cm^-3; local exchange {exchange*1e3:.1f} meV")
print(f"nonparabolicity at Fermi level {nonparabolic*1e3:.1f} meV (gap {gap} eV)")
print(f"L-valley share at peak {l_share*100:.2f} % (L {l_height} eV up, mass {l_mass})")
print(f"broadening, lower estimate hbar/(transport time) {broadening*1e3:.1f} meV at {mobility:.0f} cm2/Vs")
print(f"electrons in barriers {outside*100:.2f} %; gate field {field:.3f} MV/cm")
print(f"WKB gate transmission at Fermi level, well mass in barrier: 10^{wkb/np.log(10):.1f}")
print(f"donor overlap n^(1/3) a_B {(HEAVY*1e-21)**(1/3)*bohr:.2f} (metallic above about 0.25)")
print("all good")
```

Running it gives:

```
kT 25.85 meV; e/permittivity 1.4027 V nm
mass 0.067 m0, permittivity 12.9, offset 0.25 eV, gate barrier 0.9 eV
barrier/well/barrier 25/30/35 nm, grid 0.5 nm
donors 5.0e+18 cm^-3, sheet 1.500e+13 cm^-2
electron sheet density 1.153e+13 cm^-2
lowest band edge below Fermi level 151.4 meV
level 1: -140.9 meV, filling 3.95e+12 cm^-2
level 2: -116.2 meV, filling 3.26e+12 cm^-2
level 3: -84.5 meV, filling 2.39e+12 cm^-2
level 4: -45.2 meV, filling 1.38e+12 cm^-2
level 5: 2.3 meV, filling 4.70e+11 cm^-2
level 6: 58.1 meV, filling 7.27e+10 cm^-2
grid halved: levels 1-5 move by up to 0.26 meV
lam_max 30.45 (fine grid 30.41), lam_min -1.7e-15
capacitance estimate of lam_max 25.09
mixing: limit alpha 0.0636, best alpha 0.0616
mixing rate at best alpha: theory 0.9384, seen 0.9378
error factor in 40 steps at 0.95, 1.05 of limit: 0.0148, 45.3
predictor eta from 0.0000 to 0.0365
77 K, 5e19 cm^-3 (Thomas-Fermi phi): lam_max 80.9, eta -0.0028 to 0.0443
Thomas-Fermi start, largest error 9.09 meV/e
predictor errors (V), steps 1 on:
  9.8e-05 2.6e-06 8.9e-08 3.2e-09
mixing errors (V) at best alpha:
  step 1: 4.5e-03
  step 10: 3.5e-03
  step 50: 1.7e-04
  step 100: 6.0e-06
Schrodinger solves to 1e-08 V:
  predictor 4 (inner Newton steps 11)
  mixing, best alpha: 199
  mixing, half of best alpha: 363
  mixing, alpha 0.1: not converged after 100, last error 0.06 V
  full Newton with exact chi: 4 steps (step below 1e-10 V)
  empty-well start, predictor: 5
  empty-well start, mixing at best alpha: 228
lower doping, each with its own best alpha:
  1e+18 cm^-3: sheet 4.49e+11 cm^-2, lam_max 4.00, mixing 30, predictor 3
  2e+18 cm^-3: sheet 3.04e+12 cm^-2, lam_max 15.82, mixing 103, predictor 4
peak density 4.81e+18 cm^-3; local exchange 18.6 meV
nonparabolicity at Fermi level 14.1 meV (gap 1.42 eV)
L-valley share at peak 1.03 % (L 0.29 eV up, mass 0.56)
broadening, lower estimate hbar/(transport time) 11.5 meV at 1500 cm2/Vs
electrons in barriers 0.56 %; gate field 0.278 MV/cm
WKB gate transmission at Fermi level, well mass in barrier: 10^-20.6
donor overlap n^(1/3) a_B 1.74 (metallic above about 0.25)
all good
```
